# The muonic 1s state in a charged sphere of lead size: verification in Python

```python
"""Muonic 1s state in the field of a uniformly charged sphere (no relativity).

Result under test: with k = Z e^2/(4 pi eps0), a = hbar^2/(mu k), s = R/a and
t = sqrt(s), the energy eps = E R/k is the lowest root of a matching equation
between a Kummer M function (inside) and a Kummer U function (outside).
For lead size the binding is near 10 MeV, not the 19 MeV of a point charge.
For large s, eps -> -3/2 + 3/(2t), with an exponentially small deviation.
mu: reduced mass, R: sphere radius, x = r/R, u = r times the radial function.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

mp.mp.dps = 30
hbar, c = const.hbar, const.c
MeV = 1e6 * const.e
fm = 1e-15

# Model parameters of lead size
Z = 82
R = 7.1 * fm
nuclear_mass = 208 * const.physical_constants["atomic mass constant"][0]
muon_mass = const.physical_constants["muon mass"][0]
mu = muon_mass * nuclear_mass / (muon_mass + nuclear_mass)
k = Z * const.e**2 / (4 * np.pi * const.epsilon_0)
a = hbar**2 / (mu * k)
s_lead = R / a
t_lead = np.sqrt(s_lead)


def potential(r, radius):
    """Potential energy in joule of the muon in the sphere's field."""
    return np.where(r < radius, -k / (2 * radius) * (3 - (r / radius)**2), -k / r)


def log_slopes(eps, s):
    """x u'/u at the surface from the inner and from the outer solution."""
    t = mp.sqrt(s)
    A = mp.mpf(3) / 4 - (eps + mp.mpf(3) / 2) * t / 2
    p = mp.sqrt(-2 * s * eps)
    nu = s / p
    inner = 1 - t + 4 * t * A / 3 * (mp.hyp1f1(A + 1, mp.mpf(5) / 2, t)
                                     / mp.hyp1f1(A, mp.mpf(3) / 2, t))
    outer = 1 - p - 2 * p * (1 - nu) * (mp.hyperu(2 - nu, 3, 2 * p)
                                        / mp.hyperu(1 - nu, 2, 2 * p))
    return inner, outer


def oscillator_energy(t):
    return -mp.mpf(3) / 2 + mp.mpf(3) / (2 * t)


def tail_shift(t):
    """Mean of (true potential - parabola) in the oscillator ground state."""
    t = mp.mpf(t)
    gauss_tail = mp.sqrt(mp.pi) * mp.erfc(mp.sqrt(t)) / (2 * mp.sqrt(t))
    return -3 / (2 * mp.sqrt(mp.pi * t)) * (mp.exp(-t) + (1 - 2 * t) * gauss_tail)


def matched_energy(s):
    """Lowest root eps of the matching equation, by bisection between bounds."""
    s = mp.mpf(s)
    t = mp.sqrt(s)
    low = max(-mp.mpf(3) / 2, -s / 2)
    high = min(oscillator_energy(t), -s / 2 * (1 - 4 * s**2 / 5))
    for _ in range(75):
        middle = (low + high) / 2
        inner, outer = log_slopes(middle, s)
        if inner > outer:
            low = middle
        else:
            high = middle
    return (low + high) / 2


def grid_state(radius, points_per_radius=1000, extent=10):
    """Lowest s state of the radial Hamiltonian by finite differences."""
    h = radius / points_per_radius
    r = h * np.arange(1, extent * points_per_radius)
    kinetic = hbar**2 / (2 * mu * h**2) / MeV
    diagonal = 2 * kinetic + potential(r, radius) / MeV
    off_diagonal = -kinetic * np.ones(len(r) - 1)
    value, vector = eigh_tridiagonal(diagonal, off_diagonal,
                                     select="i", select_range=(0, 0))
    return value[0] * MeV, r, vector[:, 0]


def oscillator_overlap(r, u, radius):
    """Squared overlap of a grid state with the oscillator ground state."""
    trial = r * np.exp(-np.sqrt(radius / a) * (r / radius)**2 / 2)
    return np.dot(trial, u)**2 / np.dot(trial, trial)


# Potential: integrate the attraction of the enclosed charge from r to infinity
for x in (0.3, 0.8, 1.7):
    def force(y):
        enclosed = quad(lambda z: 3 * z**2, 0, min(y, 1.0))[0]
        return enclosed / y**2
    work = quad(force, max(x, 1.0), np.inf)[0]
    if x < 1:
        work += quad(force, x, 1.0)[0]
    assert abs(work + float(potential(x * R, R)) * R / k) < 1e-7

# Lead size: matching equation against grid diagonalization
eps_lead = matched_energy(s_lead)
E_lead = float(eps_lead) * k / R
E_grid, r, u = grid_state(R)
assert abs(E_grid / E_lead - 1) < 1e-5  # grid error is of order (h/a)^2
point_binding = k / (2 * a)
osc_binding = -float(oscillator_energy(t_lead)) * k / R
improved_binding = osc_binding - float(tail_shift(t_lead)) * k / R
assert osc_binding < improved_binding < -E_grid < point_binding
assert 9.5 < -E_lead / MeV < 10.5 and 18.5 < point_binding / MeV < 19.5

# A larger sphere, s = 9
E_grid9, r9, u9 = grid_state(9 * a)
eps9 = matched_energy(9)
assert abs(E_grid9 / (float(eps9) * k / (9 * a)) - 1) < 1e-5

# Probability inside the sphere: analytic wave function against grid
t_mp = mp.sqrt(mp.mpf(s_lead))
A_lead = mp.mpf(3) / 4 - (eps_lead + mp.mpf(3) / 2) * t_mp / 2
p_lead = mp.sqrt(-2 * s_lead * eps_lead)
nu_lead = s_lead / p_lead
with mp.workdps(15):
    def u_in(x):
        return x * mp.exp(-t_mp * x**2 / 2) * mp.hyp1f1(A_lead, 1.5, t_mp * x**2)

    def u_out(x):
        return x * mp.exp(-p_lead * x) * mp.hyperu(1 - nu_lead, 2, 2 * p_lead * x)
    scale = u_in(mp.mpf(1)) / u_out(mp.mpf(1))
    weight_in = mp.quad(lambda x: u_in(x)**2, [0, 1])
    weight_out = scale**2 * mp.quad(lambda x: u_out(x)**2, [1, 3, 10])
prob_inside = float(weight_in / (weight_in + weight_out))
at_surface = np.argmin(abs(r - R))
prob_grid = np.sum(u[:at_surface]**2) + 0.5 * u[at_surface]**2
assert abs(prob_inside - prob_grid) < 1e-4

# Mean kinetic energy and virial theorem 2<T> = <r dV/dr>
mean_V = np.sum(u**2 * potential(r, R))
mean_T = E_grid - mean_V
virial = np.sum(u**2 * np.where(r < R, k * r**2 / R**3, k / r))
assert abs(2 * mean_T / virial - 1) < 1e-4
rms_radius = np.sqrt(np.sum(u**2 * r**2))

# Tail shift: closed form against quadrature of density times potential difference
for t in (t_lead, 4.0):
    def integrand(x):
        density = 4 / np.sqrt(np.pi) * t**1.5 * x**2 * np.exp(-t * x**2)
        return density * (-1 / x + (3 - x**2) / 2)
    direct = quad(integrand, 1, 8, epsabs=1e-13)[0]
    assert abs(direct / float(tail_shift(t)) - 1) < 1e-6
leading_tail = -3 / (2 * mp.sqrt(mp.pi)) * mp.mpf(400)**(-1.5) * mp.exp(-400)
assert abs(tail_shift(400) / leading_tail - 1) < 0.01  # next term is of order 1/t

# Approach to the oscillator limit
table = []
for t in (2, 3, 5, 10, 20):
    eps = eps9 if t == 3 else matched_energy(t**2)
    deviation = eps - oscillator_energy(t)
    table.append((t, eps, oscillator_energy(t), deviation, deviation / tail_shift(t)))
ratios = [row[4] for row in table]
assert all(ratio > 1 for ratio in ratios)
assert all(first > second for first, second in zip(ratios, ratios[1:]))
assert ratios[-1] < 1.05

# Small-nucleus limit: shift (2/5) k R^2/a^3, relative error of order s
s_small = mp.mpf("0.005")
shift_ratio = (matched_energy(s_small) + s_small / 2) / (2 * s_small**3 / 5)
assert abs(shift_ratio - 1) < 0.01

overlap_lead = oscillator_overlap(r, u, R)
overlap_9 = oscillator_overlap(r9, u9, 9 * a)
assert overlap_lead < overlap_9 < 1

hbar_omega = hbar * np.sqrt(k / (mu * R**3))
inner, outer = log_slopes(eps_lead, mp.mpf(s_lead))
print(f"Z = {Z}, nuclear mass = 208 u, R = {R/fm:.2f} fm")
print(f"reduced mass mu = {mu:.6e} kg")
print(f"mu c^2 = {mu*c**2/MeV:.3f} MeV")
print(f"k = {k:.6e} J m")
print(f"a = {a/fm:.4f} fm")
print(f"s = R/a = {s_lead:.5f}, t = sqrt(s) = {t_lead:.5f}")
print(f"k/R = {k/R/MeV:.4f} MeV")
print(f"point-charge binding = {point_binding/MeV:.4f} MeV")
print(f"well depth 3k/(2R) = {1.5*k/R/MeV:.4f} MeV")
print(f"hbar omega = {hbar_omega/MeV:.4f} MeV")
print(f"oscillator length b = {np.sqrt(hbar**2/(mu*hbar_omega))/fm:.4f} fm")
print(f"eps (matching root) = {float(eps_lead):.6f}")
print(f"A = {float(A_lead):.6f}, p = {float(p_lead):.6f}, nu = {float(nu_lead):.6f}")
print(f"R u'/u at surface: inside {float(inner):.6f}, outside {float(outer):.6f}")
print(f"1s binding, matching = {-E_lead/MeV:.5f} MeV = {-E_lead:.5e} J")
print(f"1s binding, grid = {-E_grid/MeV:.5f} MeV")
print(f"binding / point-charge binding = {-E_lead/point_binding:.4f}")
print(f"oscillator binding = {osc_binding/MeV:.4f} MeV")
print(f"tail shift delta = {float(tail_shift(t_lead)):.5f} k/R")
print(f"oscillator binding with tail shift = {improved_binding/MeV:.4f} MeV")
print(f"small-nucleus shift for lead size = {0.4*k*R**2/a**3/MeV:.3f} MeV")
print(f"small-nucleus formula, true/formula shift at s=0.005: {float(shift_ratio):.5f}")
print(f"probability inside sphere = {prob_inside:.4f}")
print(f"rms muon radius = {rms_radius/fm:.3f} fm")
print(f"rms radius, point charge = {np.sqrt(3)*a/fm:.3f} fm")
print(f"mean kinetic energy = {mean_T/MeV:.4f} MeV")
print(f"mean potential energy = {mean_V/MeV:.4f} MeV")
print(f"<T>/(mu c^2) = {mean_T/(mu*c**2):.4f}")
print(f"squared overlap with oscillator state: lead {overlap_lead:.5f}, s=9 {overlap_9:.5f}")
print("t, eps, oscillator eps, deviation (units k/R), deviation/delta:")
for t, eps, osc, deviation, ratio in table:
    print(f"{t:3d} {float(eps):.8f} {float(osc):.8f} {float(deviation):.4e} {float(ratio):.5f}")
print("all tests passed")
```

Running it gives:

```
Z = 82, nuclear mass = 208 u, R = 7.10 fm
reduced mass mu = 1.882505e-28 kg
mu c^2 = 105.601 MeV
k = 1.891804e-26 J m
a = 3.1228 fm
s = R/a = 2.27362, t = sqrt(s) = 1.50785
k/R = 16.6306 MeV
point-charge binding = 18.9058 MeV
well depth 3k/(2R) = 24.9459 MeV
hbar omega = 11.0293 MeV
oscillator length b = 5.7820 fm
eps (matching root) = -0.626283
A = 0.091281, p = 1.687560, nu = 1.347283
R u'/u at surface: inside -0.168945, outside -0.168945
1s binding, matching = 10.41544 MeV = 1.66874e-12 J
1s binding, grid = 10.41544 MeV
binding / point-charge binding = 0.5509
oscillator binding = 8.4019 MeV
tail shift delta = -0.06990 k/R
oscillator binding with tail shift = 9.5644 MeV
small-nucleus shift for lead size = 78.185 MeV
small-nucleus formula, true/formula shift at s=0.005: 0.99361
probability inside sphere = 0.4355
rms muon radius = 9.324 fm
rms radius, point charge = 5.409 fm
mean kinetic energy = 5.0998 MeV
mean potential energy = -15.5152 MeV
<T>/(mu c^2) = 0.0483
squared overlap with oscillator state: lead 0.91196, s=9 0.99610
t, eps, oscillator eps, deviation (units k/R), deviation/delta:
  2 -0.79620096 -0.75000000 -4.6201e-02 1.55044
  3 -1.00857749 -1.00000000 -8.5775e-03 1.33114
  5 -1.20050343 -1.20000000 -5.0343e-04 1.15250
 10 -1.35000117 -1.35000000 -1.1670e-06 1.04721
 20 -1.42500000 -1.42500000 -1.8883e-11 1.01405
all tests passed
```
